# Net donor activation of aluminium sheets in zinc oxide

**Question.** A zinc oxide film grown by atomic layer deposition contains sheets of aluminium, each with $3.5\times10^{14}$ atoms per cm², spaced 4 nm apart. Its measured electron density is $2.5\times10^{20}$ cm⁻³. What fraction of the aluminium supplies electrons, how does the answer scale with the inputs, and how far can it be trusted?

**Answer.** The two densities must first be put on the same footing. The aluminium is given per area of one sheet, the electrons per volume of film.

Let $S$ be the areal density of a sheet and $s$ the distance between neighbouring sheets. One period of area $A$ contains $SA$ aluminium atoms in a volume $sA$. The area cancels, so the mean aluminium density is

$$
N_{\rm Al}=\frac{SA}{sA}=\frac{S}{s}
=\frac{3.5\times10^{14}\ {\rm cm^{-2}}}{4\times10^{-7}\ {\rm cm}}
=8.75\times10^{20}\ {\rm cm^{-3}} .
$$

Let $n$ be the electron density averaged over the same thickness. The net number of electrons per aluminium atom is

$$
\eta=\frac{n}{N_{\rm Al}}=\frac{ns}{S}
=\frac{2.5\times10^{20}}{8.75\times10^{20}}=0.286 .
$$

This is about 29 percent, or one net electron for every 3.5 aluminium atoms. The same result follows from one period: it holds $ns=1.0\times10^{14}$ electrons per cm², against $3.5\times10^{14}$ aluminium atoms per cm².

**When the yield is an activation**

Call an aluminium atom active if it has given one electron to the conduction band, and take inactive aluminium as neutral. Let $f$ be the active fraction, $N_D$ the density of other ionized donors, each with charge $+e$, and $N_A$ the density of ionized acceptors, each with charge $-e$. Where the film is neutral on average, negative and positive charges balance:

$$
n+N_A=fN_{\rm Al}+N_D .
$$

Subtracting $N_D$ and dividing by $N_{\rm Al}=S/s$ gives

$$
f=\frac{(n+N_A-N_D)s}{S}=\eta+\frac{(N_A-N_D)s}{S}.
$$

Thus $f=\eta$ if other donors and acceptors are both negligible, or if they happen to cancel. Neglecting other donors alone is not enough.

The two backgrounds act in opposite directions. With $n$, $s$ and $S$ held fixed, other donors at $3\times10^{19}$ cm⁻³ lower the inferred active fraction to

$$
f=\frac{2.5\times10^{20}-0.3\times10^{20}}{8.75\times10^{20}}=25.1\%.
$$

Acceptors at $5\times10^{19}$ cm⁻³, without other donors, raise it to $3.0/8.75=34.3\%$. Since each aluminium atom is allowed one electron, $f$ cannot exceed 1. A value of $\eta$ above 1 would therefore mean that other donors outweigh the acceptors, or that the inputs or the one-electron assumption are wrong.

**How the estimate scales**

For fixed measured density, $\eta$ is proportional to $s$ and inversely proportional to $S$. That describes how the inference changes when an input is corrected. It does not say what a newly grown film will do. For that, solve the neutrality equation for $n$:

$$
n=\frac{fS}{s}+N_D-N_A .
$$

If $f$, $S$ and the background stay fixed as the spacing changes, a plot of $n$ against $1/s$ is a straight line with slope $fS$ and intercept $N_D-N_A$. Doubling the spacing to 8 nm then halves $n$ to $1.25\times10^{20}$ cm⁻³ if there is no background. If $3\times10^{19}$ cm⁻³ comes from other donors, only the remaining $2.2\times10^{20}$ cm⁻³ is halved, and the prediction is $1.4\times10^{20}$ cm⁻³. A spacing series can therefore separate the two cases, provided that $f$, $S$ and the background do not themselves change with the spacing, and that $n$ is measured precisely enough. Two films with independent 10% errors in $n$ would not suffice: the intercept, twice the density at 8 nm minus that at 4 nm, would be uncertain by about $4\times10^{19}$ cm⁻³, more than the background sought.

Input errors follow from the logarithm, $\ln\eta=\ln n+\ln s-\ln S$. Its differential is

$$
\frac{d\eta}{\eta}=\frac{dn}{n}+\frac{ds}{s}-\frac{dS}{S}.
$$

For small independent errors the cross terms average to zero on squaring, and the squares add. Errors of 10% in $n$, 10% in $S$ and 5% in $s$ give $\sqrt{0.10^2+0.10^2+0.05^2}=0.15$. This 15% is relative to $\eta$, so the estimate is $28.6\pm4.3$ percentage points. If $n$ and $s$ are both obtained by dividing by the same measured film thickness or from it, their errors are not independent: the thickness error cancels in the product $ns$.

The number of sheets also matters. A film of thickness $d$ with $M$ sheets has $N_{\rm Al}=MS/d$, hence $\eta=nd/(MS)$. For $d=40$ nm and ten sheets this is the original result. At the same $d$ and $n$, nine sheets would give 31.7% and eleven would give 26.0%.

**Do the electrons have to be uniform?**

They do not, as long as $n$ is the true average. To see how uneven they may be, treat them as a degenerate gas with effective mass $0.28m_e$ in a medium of relative permittivity 8.5. The Fermi energy at the mean density is

$$
E_F=\frac{\hbar^2(3\pi^2n)^{2/3}}{2m^*}=0.517\ {\rm eV},
$$

which is 20 times $kT$ at 300 K. In the Thomas–Fermi approximation the local density follows the local height $V$ of the Fermi level above the band edge, expressed in volts:

$$
n(V)=N\left(\frac{V}{V_0}\right)^{3/2}\quad(V>0),\qquad n(V)=0\quad(V\le0).
$$

Here $N$ is the uniform density for which $V=V_0=E_F/e$. Since $V$ rises with the electrostatic potential, Poisson's equation for fixed positive charge $eN$ is

$$
V''=\frac{e}{\epsilon}\,[n(V)-N].
$$

A small change $\delta V$ changes the density by $3N\,\delta V/(2V_0)$. Hence $\delta V''=\delta V/\lambda^2$, with

$$
\lambda=\sqrt{\frac{2\epsilon V_0}{3eN}}=0.80\ {\rm nm}.
$$

The midpoint between sheets is 2 nm from either sheet, or 2.5 screening lengths, so appreciable modulation is expected. For active aluminium spread by 0.2 nm rms about each plane, the nonlinear calculation gives densities from $1.1\times10^{20}$ to $5.5\times10^{20}$ cm⁻³. These extremes are rough. The effective mass in heavily doped zinc oxide can exceed the value used here; with $0.40m_e$ they become $0.87\times10^{20}$ and $6.4\times10^{20}$ cm⁻³. At the sheet period the quantum linear response is 0.944 of the Thomas–Fermi value, but shorter wavelengths also shape the peaks.

Neutrality of the interior was tested in a film whose surface was not neutral. Its band edge was held 0.30 eV above the Fermi level at one surface, and the first three periods were left out of the average. With $f=0.40$, other donors at $3\times10^{19}$ cm⁻³ and acceptors at $5\times10^{19}$ cm⁻³, the neutrality formula recovered $f$ to within 0.001. It did so too for $f=0.286$ without background, at aluminium spreads of 0.2 and 0.5 nm.

Could the missing electrons simply be frozen onto shallow donors? The donor radius is $a_B=a_0(\epsilon/\epsilon_0)/(m^*/m_e)=1.61$ nm, where $a_0$ is the hydrogen Bohr radius. This gives $n^{1/3}a_B=1.01$, well above the rough Mott threshold of 0.25. Ordinary shallow-donor freeze-out is therefore not a likely explanation. Inactive local bonding and compensation remain possible, but the density measurement alone cannot tell them apart.

**What a Hall measurement adds**

If $n$ comes from a Hall measurement, it may differ from the true mean. Let layers of equal thickness conduct in parallel, with densities $n_j$ and mobilities $\mu_j$. At low magnetic field $B$, their longitudinal conductivities add as $e\sum n_j\mu_j$ and the magnitudes of their transverse conductivities as $eB\sum n_j\mu_j^2$. The Hall coefficient is the transverse sum divided by $B$ times the square of the longitudinal sum. The density inferred from it, $1/(e|R_H|)$, is therefore proportional to

$$
\frac{\left(\sum_j n_j\mu_j\right)^2}{\sum_j n_j\mu_j^2}\le\sum_j n_j .
$$

The inequality is the Cauchy–Schwarz inequality. In this layer model, unequal mobilities make the Hall density too low.

As an illustration, let the mobility be 30 cm²/Vs between sheets and 15 cm²/Vs within 1 nm of a sheet. The calculated profile places 73% of the electrons in the slower regions. In units of the larger mobility, the mean is $1-0.73/2=0.635$ and the mean square is $1-0.75(0.73)=0.453$. The Hall density is then $0.635^2/0.453=0.89$ of the true mean, and the activation estimate rises to $28.6/0.891=32.1\%$. This is not a firm correction. The mean free path at 30 cm²/Vs is 3.8 nm, nearly the whole period, so electrons need not keep a separate local mobility in each region.

Even a uniform film has a Hall factor $r=\langle\tau^2\rangle/\langle\tau\rangle^2$ if the scattering time $\tau$ depends on energy. The true density is $r$ times the simple Hall density. Let $\tau\propto E^p$ and write $E=E_F+x$. To leading order, $\tau$ varies by the fraction $px/E_F$, and the thermal weighting gives $\langle x^2\rangle=\pi^2(kT)^2/3$. Since $r-1$ is the variance of $\tau$ divided by its squared mean,

$$
r-1\simeq\frac{\pi^2p^2}{3}\left(\frac{kT}{E_F}\right)^2 .
$$

The idealized ionized-impurity value $p=3/2$ gives $r-1=0.0185$. Direct thermal averaging gives 0.0180, which changes the activation only from 28.6% to 29.1%. This exponent assumes weak screening; the strong screening at this density makes $\tau$ vary less with energy, and the correction is smaller still.

**How much can a surface remove?**

A depleted surface lowers the mean electron density without deactivating any aluminium. For uniform donors, let the band edge at the surface lie $b$ volts above the Fermi level, so that $V=-b$ there. Multiply Poisson's equation by $V'$ and integrate from the surface to the interior, where $V'=0$. The left side gives $-V_s'^2/2$, with $V_s'$ the slope at the surface. On the right, $\int n\,dV=2NV_0/5$, while the fixed charge contributes $-N(V_0+b)$. Therefore

$$
V_s'^2=\frac{2eN}{\epsilon}\left(\frac35V_0+b\right).
$$

Integrating Poisson's equation once over depth gives the missing electrons per area, $\Delta=\int(N-n)\,dz=\epsilon V_s'/e$, so

$$
\Delta=\sqrt{\frac{2\epsilon N}{e}\left(\frac35V_0+b\right)} .
$$

For $b=0.30$ V this is $3.8\times10^{13}$ cm⁻², in agreement with the numerical solution for a uniform film. With the actual sheets, the first of them 2 nm below the surface, the calculated loss is $2.5\times10^{13}$ cm⁻². A neutral 40 nm film would hold $1.0\times10^{15}$ electrons per cm², so 2.5% are lost at this one surface. Adding them back raises the activation to 29.3%. At fixed surface conditions, and for films much thicker than the depleted region, the lost share falls as $1/d$.

**Beside a real film**

The example lies in the regime of aluminium-doped zinc oxide used as a transparent electrode. The mass, permittivity and lattice constants are rough typical values; a mobility of 30 cm²/Vs is rather high for a film grown by atomic layer deposition. With rough lattice constants of 0.325 and 0.52 nm, the aluminium amounts to 2.1% of the cation sites on average, but each sheet equals 32% of one basal cation plane, and a larger share of the less densely filled planes parallel to the $c$ axis. The average composition thus hides strong local crowding. Real films can break the assumption of negligible background charge, and the backgrounds chosen above move the result to 25.1% or 34.3%. Grain boundaries may also deplete electrons, an effect not included here. Growth can be disturbed after an aluminium pulse, so $S$ and $s$ are better measured than inferred from cycle counts. The numerical output lists the inputs and the separate corrections; those corrections rest on different assumptions and should not simply be added.

## Computed results

```
Al sheet density: 3.50e+14 cm^-2
Sheet spacing: 4.0 nm
Measured electron density: 2.50e+20 cm^-3
Film thickness: 40 nm; sheets: 10
Mean Al density: 8.750e+20 cm^-3 = 0.875 nm^-3
Electrons per period: 1.00e+14 cm^-2
Net activation: 28.6 %
Al atoms per net electron: 3.50
Rough lattice constants a, c: 0.325, 0.52 nm
Cation density: 4.20e+22 cm^-3
Al per cation site: 2.1 %
Cation plane density: 1.09e+15 cm^-2
Al sheet / one cation plane: 32 %
Activation if 9 sheets in film: 31.7 %
Activation if 11 sheets in film: 26.0 %
Other donors assumed: 3.0e+19 cm^-3
Active fraction with them: 25.1 %
Acceptors assumed: 5.0e+19 cm^-3
Active fraction with them: 34.3 %
Assumed errors n, S, s: 10, 10, 5 %
Relative error of activation: 15 %
Standard error: 4.3 percentage points
Effective mass: 0.28 m_e; permittivity: 8.5
Temperature: 300 K; kT: 0.0259 eV
Fermi energy: 0.517 eV; ratio to kT: 20.0
Fermi energy for mass 0.40 m_e: 0.362 eV
Donor Bohr radius: 1.61 nm
Mott product n^(1/3) a_B: 1.01 (rough threshold 0.25)
Thomas-Fermi screening length: 0.80 nm
Lindhard factor at sheet period: 0.944
Al spread for printed profiles: 0.2 nm rms
Electron density max, min: 5.49e+20, 1.12e+20 cm^-3
Same for mass 0.40 m_e: 6.36e+20, 8.68e+19 cm^-3
Electrons within 1 nm of a sheet: 73 %
Mobility away from, near sheets: 30, 15 cm2/Vs
Hall density / true mean: 0.891
Activation corrected for this: 32.1 %
Mean free path at 30 cm2/Vs: 3.8 nm
Hall factor, numerical: 1.0180
Hall factor, low-temperature formula: 1.0185
Activation corrected by Hall factor: 29.1 %
Surface band edge above Fermi level: 0.30 eV
Uniform-film loss, numerical: 3.79e+13 cm^-2
Uniform-film loss, formula: 3.79e+13 cm^-2
Sheeted-film loss at one surface: 2.46e+13 cm^-2
Share of film electrons lost: 2.5 %
Activation corrected for loss: 29.3 %
```
